# Why Circular Dipoles Emit Directionally into Evanescent Waves: a numerical check

```python
"""
Directional emission of a circular dipole into evanescent waves.

Result under test: a dipole d ~ (1, 0, i*sigma) in vacuum above glass emits
along +x and -x, beyond the critical angle, with contrast
    D = (P+ - P-)/(P+ + P-) = 2*sigma*kappa*q/(q^2 + kappa^2).
q: in-plane wavevector; k0 = omega/c; kappa = sqrt(q^2 - k0^2).
Time factor exp(-i omega t); glass at z < 0, vacuum at z > 0.
Hartree atomic units with Gaussian electromagnetic equations.
The reference side solves Maxwell's equations with a point source by field
matching and evaluates Poynting fluxes. A slab mode is found by finite
differences as a separate test of the guided-mode statement.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

c = 1.0 / constants.fine_structure
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
time_ns = constants.physical_constants["atomic unit of time"][0] * 1e9

omega = 0.05
dipole_size = 2.0
index = 1.5
height = 1000.0
slab_thickness = 10000.0
k0 = omega / c
free_rate = 4 * omega**3 * dipole_size**2 / (3 * c**3)

# Atomic p state with angular momentum -1 about the y axis. In the Cartesian
# p basis its coefficients are proportional to the dipole <s|r|p>.
L_y = np.array([[0, 0, 1j], [0, 0, 0], [-1j, 0, 0]])
m_values, m_states = np.linalg.eigh(L_y)
assert abs(m_values[0] + 1) < 1e-12
circular = m_states[:, 0]
circular = circular * np.exp(-1j * np.angle(circular[0]))
assert abs(circular[2] / circular[0] - 1j) < 1e-12
circular = dipole_size * circular
tilted = dipole_size * np.array([1, 0, 1]) / np.sqrt(2)


def rate_density(q, azimuth, dipole, z_source, n):
    """Photon rates per d^2q into glass and vacuum from matched fields."""
    q, azimuth = np.broadcast_arrays(np.asarray(q, float),
                                     np.asarray(azimuth, float))
    along = dipole[0] * np.cos(azimuth) + dipole[1] * np.sin(azimuth)
    across = -dipole[0] * np.sin(azimuth) + dipole[1] * np.cos(azimuth)
    kz = np.sqrt(k0**2 - q**2 + 0j)
    kg = np.sqrt(n**2 * k0**2 - q**2 + 0j)
    up = np.exp(1j * kz * z_source)
    down = np.exp(-1j * kz * z_source)
    # A classical dipole amplitude is twice the transition matrix element.
    source = 8j * np.pi
    glass = np.zeros(q.shape)
    vacuum = np.zeros(q.shape)
    cases = [(n**2, source * k0 * along, -source * q * dipole[2]),
             (1.0, np.zeros(q.shape), source * k0 * across)]
    for epsilon, field_jump, slope_jump in cases:
        matrix = np.zeros(q.shape + (4, 4), complex)
        rhs = np.zeros(q.shape + (4, 1), complex)
        # Unknowns: upward wave, two waves in the gap, wave in the glass.
        matrix[..., 0, 0] = 1
        matrix[..., 0, 1] = -up
        matrix[..., 0, 2] = -down
        matrix[..., 1, 0] = kz / k0
        matrix[..., 1, 1] = -kz * up / k0
        matrix[..., 1, 2] = kz * down / k0
        matrix[..., 2, 1] = 1
        matrix[..., 2, 2] = 1
        matrix[..., 2, 3] = -1
        matrix[..., 3, 1] = kz / k0
        matrix[..., 3, 2] = -kz / k0
        matrix[..., 3, 3] = kg / (epsilon * k0)
        rhs[..., 0, 0] = field_jump
        rhs[..., 1, 0] = slope_jump
        waves = np.linalg.solve(matrix, rhs)[..., 0]
        scale = c / (8 * np.pi * k0) / (4 * np.pi**2 * omega)
        glass += scale * kg.real / epsilon * abs(waves[..., 3])**2
        vacuum += scale * kz.real * abs(waves[..., 0])**2
    return glass, vacuum


def contrast(plus, minus):
    return (plus - minus) / (plus + minus)


def plane_contrast(q, dipole, z_source, channel=0):
    plus = rate_density(q, 0.0, dipole, z_source, index)[channel]
    minus = rate_density(q, np.pi, dipole, z_source, index)[channel]
    return float(contrast(plus, minus))


def derived_density(q, azimuth, dipole, z_source):
    kappa = np.sqrt(q**2 - k0**2)
    kg = np.sqrt(index**2 * k0**2 - q**2)
    along = dipole[0] * np.cos(azimuth) + dipole[1] * np.sin(azimuth)
    across = -dipole[0] * np.sin(azimuth) + dipole[1] * np.cos(azimuth)
    s_part = 2 * kg * abs(across)**2 / (kg**2 + kappa**2)
    p_part = (2 * index**2 * kg * abs(1j * kappa * along + q * dipole[2])**2
              / (k0**2 * (kg**2 + index**4 * kappa**2)))
    return k0**2 / np.pi * np.exp(-2 * kappa * z_source) * (s_part + p_part)


nodes, node_weights = np.polynomial.legendre.leggauss(50)


def half_rates(dipole, z_source, n, evanescent):
    """Rates: [forward, backward] rows, [glass, vacuum] columns."""
    t = np.pi / 4 * (nodes + 1)
    wt = np.pi / 4 * node_weights
    if evanescent:
        kappa_max = k0 * np.sqrt(n**2 - 1)
        kappa = kappa_max * np.sin(t)
        q = np.sqrt(k0**2 + kappa**2)
        wq = wt * kappa * kappa_max * np.cos(t)
    else:
        q = k0 * np.sin(t)
        wq = wt * k0**2 * np.sin(t) * np.cos(t)
    azimuth = np.pi / 2 * nodes
    wa = np.pi / 2 * node_weights
    result = []
    for shift in (0.0, np.pi):
        pair = rate_density(q[:, None], azimuth[None, :] + shift,
                            dipole, z_source, n)
        result.append([float(wq @ values @ wa) for values in pair])
    return np.array(result)


def derived_half_rate(sign, z_source):
    """Azimuth-integrated formula for sigma = +1, in units of free rate."""
    def integrand(x):
        g = np.sqrt(1 + x**2)
        y = np.sqrt(max(index**2 - 1 - x**2, 0.0))
        s_weight = 2 * y / (index**2 - 1)
        p_weight = 2 * index**2 * y / (y**2 + index**4 * x**2)
        angular = (s_weight * np.pi / 2 + p_weight
                   * (np.pi * x**2 / 2 + np.pi * g**2 + sign * 4 * x * g))
        return x * np.exp(-2 * x * k0 * z_source) * angular / 2
    value = quad(integrand, 0, np.sqrt(index**2 - 1), epsabs=1e-11,
                 epsrel=1e-10, limit=200)[0]
    return 3 * value / (4 * np.pi)


# The source normalization must return the free-space decay rate.
no_interface = half_rates(circular, height, 1.0, False).sum()
assert abs(no_interface / free_rate - 1) < 1e-9

# Contrast and absolute rate density beyond the critical angle.
angle_rows = []
for angle in (45.0, 60.0, 75.0):
    q = index * k0 * np.sin(np.radians(angle))
    kappa = np.sqrt(q**2 - k0**2)
    predicted = 2 * kappa * q / (q**2 + kappa**2)
    for test_height in (200.0, height, 4000.0):
        measured = plane_contrast(q, circular, test_height)
        assert abs(measured - predicted) < 1e-9
        reversed_dipole = plane_contrast(q, circular.conj(), test_height)
        assert abs(reversed_dipole + predicted) < 1e-9
    for azimuth in (0.0, 0.7, 2.1, np.pi):
        direct = rate_density(q, azimuth, circular, height, index)[0]
        formula = derived_density(q, azimuth, circular, height)
        assert abs(direct / formula - 1) < 1e-9
    measured = plane_contrast(q, circular, height)
    angle_rows.append((angle, q / k0, kappa / k0, measured))

# Circular and tilted linear dipoles exchange roles at the critical angle.
q_below = index * k0 * np.sin(np.radians(30.0))
q_above = index * k0 * np.sin(np.radians(60.0))
circular_below = plane_contrast(q_below, circular, height)
tilted_below = plane_contrast(q_below, tilted, height)
tilted_above = plane_contrast(q_above, tilted, height)
assert abs(circular_below) < 1e-9
assert abs(tilted_below) > 0.1
assert abs(tilted_above) < 1e-9

# Upward radiation may be directional through interference.
upward_plane = plane_contrast(0.5 * k0, circular, height, channel=1)
assert abs(upward_plane) > 0.01

# An elliptical dipole removes the backward wave at one chosen angle.
kappa_above = np.sqrt(q_above**2 - k0**2)
null_ratio = kappa_above / q_above
null_dipole = np.array([1, 0, 1j * null_ratio])
null_dipole *= dipole_size / np.linalg.norm(null_dipole)
null_plus = rate_density(q_above, 0, null_dipole, height, index)[0]
null_minus = rate_density(q_above, np.pi, null_dipole, height, index)[0]
assert null_minus / null_plus < 1e-12

# Integrated emission, including all azimuths and both polarizations.
evanescent_rates = half_rates(circular, height, index, True)
propagating_rates = half_rates(circular, height, index, False)
forward, backward = evanescent_rates[:, 0]
assert abs(forward / free_rate - derived_half_rate(1, height)) < 1e-7
assert abs(backward / free_rate - derived_half_rate(-1, height)) < 1e-7
glass_below = propagating_rates[:, 0]
assert abs(contrast(*glass_below)) < 1e-9
upward = propagating_rates[:, 1]
total_rate = forward + backward + propagating_rates.sum()

height_rows = []
for test_height in (200.0, 1000.0, 4000.0):
    pair = half_rates(circular, test_height, index, True)[:, 0]
    formula_pair = [derived_half_rate(s, test_height) for s in (1, -1)]
    assert np.max(abs(pair / free_rate - formula_pair)) < 1e-7
    height_rows.append((test_height, contrast(*pair), pair.sum() / free_rate))
assert height_rows[0][1] > height_rows[1][1] > height_rows[2][1]

# Bound TM slab mode. Lengths in this section are in units of 1/k0.
half_width = k0 * slab_thickness / 2


def dispersion(kg):
    kappa = np.sqrt(index**2 - 1 - kg**2)
    return (kg * np.sin(kg * half_width)
            - index**2 * kappa * np.cos(kg * half_width))


upper = min(np.pi / (2 * half_width), np.sqrt(index**2 - 1) * (1 - 1e-12))
kg_mode = brentq(dispersion, 1e-8, upper)
beta = np.sqrt(index**2 - kg_mode**2)
kappa_mode = np.sqrt(beta**2 - 1)
guide_formula = 2 * beta * kappa_mode / (beta**2 + kappa_mode**2)

steps_half = 200
steps_side = 1500
step = half_width / steps_half
midpoints = (np.arange(-steps_side - 1, steps_side + 1) + 0.5) * step
inverse_eps = np.where(abs(midpoints) < half_width, 1 / index**2, 1.0)
mass = (inverse_eps[:-1] + inverse_eps[1:]) / 2
diagonal = (1 - (inverse_eps[:-1] + inverse_eps[1:]) / step**2) / mass
off_diagonal = inverse_eps[1:-1] / step**2 / np.sqrt(mass[:-1] * mass[1:])
last = len(mass) - 1
beta_squared, vector = eigh_tridiagonal(diagonal, off_diagonal, select="i",
                                        select_range=(last, last))
beta_grid = np.sqrt(beta_squared[0])
mode = vector[:, 0] / np.sqrt(mass)
site = steps_side + steps_half + int(round(k0 * height / step))
slope = (mode[site + 1] - mode[site - 1]) / (2 * step)
value = mode[site]
assert abs(beta_grid - beta) < 1e-4
guide_powers = []
guide_spins = []
for direction in (1, -1):
    # The normal source enters with an x derivative, hence the direction sign.
    amplitude = (-circular[0] * slope
                 - 1j * direction * beta_grid * circular[2] * value)
    guide_powers.append(abs(amplitude)**2)
    e_x = slope / 1j
    e_z = -direction * beta_grid * value
    spin = 2 * np.imag(np.conj(e_z) * e_x) / (abs(e_x)**2 + abs(e_z)**2)
    guide_spins.append(spin)
    assert abs(spin + direction * guide_formula) < 2e-4
guide_contrast = contrast(*guide_powers)
assert abs(guide_contrast - guide_formula) < 2e-4

critical_angle = np.degrees(np.arcsin(1 / index))
grazing_limit = 2 * index * np.sqrt(index**2 - 1) / (2 * index**2 - 1)
near_grazing = plane_contrast(index * k0 * (1 - 1e-8), circular, height)
assert abs(near_grazing - grazing_limit) < 1e-6

print(f"transition frequency = {omega:.3f} hartree")
print(f"transition dipole magnitude = {dipole_size:.3f} e bohr")
print(f"glass index = {index:.3f} (dimensionless)")
print(f"emitter height = {height:.1f} bohr")
print(f"speed of light = {c:.6f} atomic units")
print(f"vacuum wavenumber k0 = {k0:.6e} bohr^-1")
print(f"vacuum wavelength = {2*np.pi/k0:.2f} bohr")
print(f"vacuum wavelength, converted = {2*np.pi/k0*bohr_nm:.2f} nm")
print(f"free decay rate = {free_rate:.6e} atomic units")
print(f"free lifetime, converted = {time_ns/free_rate:.3f} ns")
print(f"n=1 rate / free rate = {no_interface/free_rate:.9f}")
print(f"critical angle = {critical_angle:.4f} degrees")
print("angle (deg), q/k0, kappa/k0, contrast, P+/P-:")
for angle, q_rel, kappa_rel, value_d in angle_rows:
    ratio = (1 + value_d) / (1 - value_d)
    print(f"  {angle:.0f}, {q_rel:.6f}, {kappa_rel:.6f}, "
          f"{value_d:.6f}, {ratio:.4f}")
print(f"grazing contrast limit = {grazing_limit:.6f}")
print(f"circular contrast at 30 deg = {abs(circular_below):.6f}")
print(f"tilted linear contrast at 30 deg = {tilted_below:.6f}")
print(f"tilted linear contrast at 60 deg = {abs(tilted_above):.6f}")
print(f"null dipole |dz/dx| at 60 deg = {null_ratio:.6f}")
print(f"null dipole P-/P+ at 60 deg = {float(null_minus/null_plus):.2e}")
print(f"upward contrast at q/k0=0.5 = {upward_plane:.6f}")
print("Integrated rates in units of the free rate:")
print(f"  evanescent to glass, forward = {forward/free_rate:.6f}")
print(f"  evanescent to glass, backward = {backward/free_rate:.6f}")
print(f"  subcritical to glass = {glass_below.sum()/free_rate:.6f}")
print(f"  upward to vacuum = {upward.sum()/free_rate:.6f}")
print(f"  total = {total_rate/free_rate:.6f}")
print(f"evanescent fraction = {(forward+backward)/total_rate:.6f}")
print(f"evanescent half-space contrast = {contrast(forward, backward):.6f}")
print(f"upward half-space contrast = {contrast(*upward):.6f}")
print("height (bohr), half-space contrast, evanescent/free rate:")
for row in height_rows:
    print(f"  {row[0]:.0f}, {row[1]:.6f}, {row[2]:.6f}")
print(f"slab thickness = {slab_thickness:.1f} bohr")
print(f"slab beta/k0, analytic = {beta:.6f}")
print(f"slab beta/k0, grid = {beta_grid:.6f}")
print(f"slab kappa/k0 = {kappa_mode:.6f}")
print(f"slab spin for +x, grid = {guide_spins[0]:.6f}")
print(f"slab spin for -x, grid = {guide_spins[1]:.6f}")
print(f"slab contrast, analytic = {guide_formula:.6f}")
print(f"slab contrast, grid = {guide_contrast:.6f}")
print("all tests passed")
```

It prints:

```
transition frequency = 0.050 hartree
transition dipole magnitude = 2.000 e bohr
glass index = 1.500 (dimensionless)
emitter height = 1000.0 bohr
speed of light = 137.035999 atomic units
vacuum wavenumber k0 = 3.648676e-04 bohr^-1
vacuum wavelength = 17220.45 bohr
vacuum wavelength, converted = 911.27 nm
free decay rate = 2.590626e-10 atomic units
free lifetime, converted = 93.371 ns
n=1 rate / free rate = 1.000000000
critical angle = 41.8103 degrees
angle (deg), q/k0, kappa/k0, contrast, P+/P-:
  45, 1.060660, 0.353553, 0.600000, 4.0000
  60, 1.299038, 0.829156, 0.907036, 20.5138
  75, 1.448889, 1.048465, 0.949871, 38.8974
grazing contrast limit = 0.958315
circular contrast at 30 deg = 0.000000
tilted linear contrast at 30 deg = 0.992157
tilted linear contrast at 60 deg = 0.000000
null dipole |dz/dx| at 60 deg = 0.638285
null dipole P-/P+ at 60 deg = 1.24e-32
upward contrast at q/k0=0.5 = 0.181245
Integrated rates in units of the free rate:
  evanescent to glass, forward = 0.525724
  evanescent to glass, backward = 0.227541
  subcritical to glass = 0.402987
  upward to vacuum = 0.285226
  total = 1.441477
evanescent fraction = 0.522564
evanescent half-space contrast = 0.395854
upward half-space contrast = 0.020560
height (bohr), half-space contrast, evanescent/free rate:
  200, 0.412616, 1.068007
  1000, 0.395854, 0.753265
  4000, 0.328043, 0.250716
slab thickness = 10000.0 bohr
slab beta/k0, analytic = 1.336606
slab beta/k0, grid = 1.336606
slab kappa/k0 = 0.886858
slab spin for +x, grid = -0.921390
slab spin for -x, grid = 0.921390
slab contrast, analytic = 0.921387
slab contrast, grid = 0.921390
all tests passed
```
